Bracketed solution of contact neutrality with a U-shaped interface-state continuum

Definitions and conventions

A metal and an n-type semiconductor are separated by a thin layer of thickness δ and permittivity ε_i. Disorder at the semiconductor surface produces a continuum of states in the gap. No bias is applied, and the states, the semiconductor and the metal share one Fermi energy E_F. The unknown is

x = E_F − E_V at the interface,

where E_V is the valence band edge. With gap E_g, the electron barrier is φ = E_g − x. The metal has work function Φ_m, the semiconductor electron affinity χ and permittivity ε_s. State energies E are measured from E_V at the interface, and kT is the thermal energy. Charges are counted in elementary charges q per area, positive for positive charge.

The density of states is fixed, lies inside the gap and has the U shape

D(E) = D0 exp[((E − E0)/w)²], w = w_v for E < E0, w = w_c for E > E0.

States below E0 are donor-like: neutral when filled, +1 when empty. States above E0 are acceptor-like: neutral when empty, −1 when filled. Neutrality requires

G(x) = N_m(x) + N_ss(x) + N_sc(x) = 0,

the terms being the charges of the metal, the states and the semiconductor space charge.

The three charges

The metal's vacuum level lies Φ_m above E_F; that of the semiconductor surface lies φ + χ above E_F. The layer therefore supports the electron-energy difference Δ = Φ_m − χ − φ. If Δ > 0, electrons have the higher energy on the metal side, so the metal is at the lower potential and is negative. Its charge is capacitance times voltage, (ε_i/δ)(Δ/q), divided by q:

N_m = −c(Φ_m − χ − φ), c = ε_i/(q²δ).

Inserting φ = E_g − x gives

N_m = c(x_m − x), x_m = E_g + χ − Φ_m.

For the states, both charge rules are contained in θ(E0 − E) − f, where θ is the unit step and f = 1/[1 + exp((E − x)/kT)]. Hence

N_ss = ∫ D(E)[θ(E0 − E) − f] dE.

Since ∂f/∂x = f(1 − f)/kT,

c_ss ≡ −dN_ss/dx = ∫ D f(1 − f)/kT dE > 0.

For the space charge, let v(z) be the upward band bending in units of kT at depth z, with v = 0 in the bulk. For non-degenerate carriers n = n_b e^(−v) and p = p_b e^v. Bulk neutrality gives the donor density N_D = n_b − p_b, so the charge density is

ρ(v) = N_D − n + p = n_b(1 − e^(−v)) + p_b(e^v − 1).

The potential is −kT v/q, and Poisson's equation becomes a kT v″ = ρ with a = ε_s/q². Multiplying by v′ and integrating from the bulk, where v and v′ vanish,

a kT (v′)²/2 = ∫₀^v ρ(u) du = n_b(e^(−v) + v − 1) + p_b(e^v − v − 1) ≡ R(v).

The integrated charge is ∫₀^∞ ρ dz = −a kT v′(0). Because v decays into the bulk, v′(0) has the sign opposite to the surface value v_s. Therefore

N_sc = sgn(v_s) √[2a kT R(v_s)], v_s = (E_g − x − ζ)/kT,

where ζ is E_C − E_F in the bulk and E_C is the conduction band edge. Since dR/dv = ρ has the sign of v, N_sc rises with v_s and falls with x. Write c_sc = −dN_sc/dx > 0.

What goes wrong with direct iteration

A natural scheme guesses x, calculates the semiconductor-side charge, finds the layer voltage which that charge requires, and updates x. Solving G = 0 for the x in the layer term gives

x_new = x_m + [N_ss(x) + N_sc(x)]/c.

Near a solution x*, a small error e is carried into

e_new = −K e, K = (c_ss + c_sc)/c.

The iteration converges locally if K < 1 and diverges if K > 1. The negative sign makes the error alternate: too high a Fermi level overfills the states, and the layer voltage then overcorrects.

K also measures pinning. When Φ_m rises by dΦ_m, x_m falls by the same amount, so differentiating G = 0 gives

−c dΦ_m − (c + c_ss + c_sc) dx = 0.

With dφ = −dx,

S ≡ dφ/dΦ_m = c/(c + c_ss + c_sc) = 1/(1 + K).

Direct iteration thus fails locally when S < 1/2, a range that includes all strongly pinned contacts.

Take E_g = 1.42 eV, χ = 4.1 eV, Φ_m = 4.3 eV, δ = 1 nm, relative permittivities 4 for the layer and 12.9 for the semiconductor, N_D = 10¹⁶ cm⁻³ and T = 300 K. The states have D0 = 10¹⁴ eV⁻¹ cm⁻², E0 = 0.5 eV, w_v = 0.35 eV and w_c = 0.60 eV. Then c = 2.21×10¹³ eV⁻¹ cm⁻². At the solution found below, c_ss = 1.056×10¹⁴ and c_sc = 2.3×10¹¹ in the same unit, so

K = (1.056×10¹⁴ + 0.002×10¹⁴)/(2.21×10¹³) = 4.79.

An initial error of 1 meV becomes −4.8 meV, then about +23 meV.

Damping replaces the update by x + α(x_new − x), whose error factor is 1 − α(1 + K). Local convergence needs 0 < α < 2/(1 + K) = 2S, here 0.35. The choice α = S removes the linear error. Since x_new − x = G/c, that step is

α(x_new − x) = S G/c = G/(c + c_ss + c_sc),

which is Newton's step when the stiffness is evaluated at the current x.

Newton's method carries no general guarantee of its own, although for this contact it converges unguarded from starting points spread over the bracket described below. By the mean value theorem, the displacement from x to the root is G(x) divided by the mean stiffness between them. Newton uses the local stiffness. If this is the smaller of the two, the step overshoots. Monotonicity alone does not limit by how much; here the layer term limits the step to |G|/c, which can still be far longer than the distance to the root. In a U-shaped continuum the stiffness varies: between E0 and the conduction band edge D rises by exp[(0.92/0.60)²] ≈ 10. To guarantee convergence, the design therefore uses an interval that is known to contain the root, and a stopping rule that does not rely on the length of the last step.

Uniqueness and a certified error

Suppose x₁ < x₂. Since N_ss and N_sc both decrease,

G(x₁) − G(x₂) = c(x₂ − x₁) + [N_ss(x₁) − N_ss(x₂)] + [N_sc(x₁) − N_sc(x₂)] ≥ c(x₂ − x₁) > 0.

If both points were roots, the left side would be zero, a contradiction. There is at most one root. The argument applies to any strictly decreasing total charge. A merely non-increasing charge could vanish on a whole interval; the layer term excludes this here.

Setting one of the two points equal to the root x* gives an error bound:

|x − x*| ≤ |G(x)|/c.

It needs neither a small error nor the slope of the state charge. Close to the root |G| ≈ (c + c_ss + c_sc)|x − x*|, so the bound exceeds the true error by the factor 1/S. Strong pinning makes it cautious, but it remains valid.

Existence and the bracket

Each term of G has its own zero. The metal charge vanishes at x_m and the space charge at the flat-band level x_fb = E_g − ζ. The state charge tends to the positive total number of donor-like states when all states are empty, and to minus the number of acceptor-like states when all are filled. With E0 inside the gap it therefore crosses zero at one level x_N.

At the smallest of x_m, x_fb and x_N no term is negative, so G ≥ 0. At the largest no term is positive, so G ≤ 0. As G is continuous, its root lies between them. The final Fermi level is a compromise among the three levels at which the separate parts would be neutral.

At zero temperature x_N = E0. At finite temperature an asymmetric U moves it. For x = E0, pairing states at distances t above and below gives

N_ss(E0) ≈ ∫₀^∞ [D(E0 − t) − D(E0 + t)]/(e^(t/kT) + 1) dt,

where D is zero outside the gap, so the integral ends at the band edges, and the Fermi factor lets only t of a few kT contribute. Continued past the edges, exp(t²/w²) would finally outgrow the Fermi factor and the integral would diverge. Here w_v < w_c, so D rises faster below E0, the charge is positive, and x_N must lie above E0. Near E0 the state charge falls with x at the rate c_ss ≈ D0, so x_N − E0 ≈ N_ss(E0)/D0. Expanding D to order t² and using ∫₀^∞ u²/(e^u + 1) du = 1.803,

x_N − E0 ≈ 1.803 (kT)³ (1/w_v² − 1/w_c²) ≈ 1.7×10⁻⁴ eV.

The computed level is 0.5002 eV.

It is therefore convenient to start with E0 in place of x_N and to check the signs of G at both ends. If a sign is wrong, that end is moved outward by kT, then by 2kT, and so on. This terminates. Let A be the total number of donor-like or acceptor-like states, whichever is larger, so that |N_ss| ≤ A. Below x_fb, N_sc is positive, and G > 0 once x is also below x_m − A/c. Above x_fb the same argument gives G < 0 once x exceeds x_m + A/c.

The algorithm

1. Form the bracket and evaluate G at its midpoint.
2. If |G|/c is below the tolerance τ, stop.
3. If G > 0, the current x becomes the lower end; otherwise it becomes the upper end. This follows from the decrease of G.
4. Calculate the Newton point x + G/(c + c_ss + c_sc).
5. Accept it if it lies inside the bracket and the current residual is at most half the previous one. Otherwise take the midpoint. The first evaluation has no predecessor, so there the second condition is waived.
6. Return to step 2 with the new point.

In exact arithmetic the procedure is finite. A long run of Newton steps requires repeated halving of |G|, which starts from a finite value and must reach cτ. Each bisection halves the bracket, and no step enlarges it. Let L be the largest stiffness on the starting bracket. When the width has fallen to cτ/L, every point x inside satisfies |G(x)| ≤ L|x − x*| ≤ cτ, and the stopping rule holds. Neither kind of step can continue indefinitely.

The worked solution

The bulk value ζ = 0.0975 eV gives x_fb = 1.3225 eV, and x_m = 1.42 + 4.1 − 4.3 = 1.22 eV. With E0 = 0.5 eV the bracket is 0.5 to 1.3225 eV. The midpoint, 0.9112 eV, has G = −4.19×10¹³ cm⁻²: the states hold too many electrons. Successive Newton points are 0.6837, 0.6316, 0.63047 and 0.63047 eV, the last two differing by 4×10⁻⁷ eV.

The first Newton step has length 0.228 eV, while the distance to the root is 0.281 eV. The local stiffness at the midpoint, 4.19×10¹³/0.228 = 1.84×10¹⁴ eV⁻¹ cm⁻², exceeds the mean stiffness 4.19×10¹³/0.281 = 1.49×10¹⁴ because the density increases away from E0. The step falls short and stays in the bracket. Five evaluations reach a tolerance of 10⁻¹⁰ eV; bisection alone would need 33 halvings to shrink the bracket to that width. No bisection was needed after the initial midpoint in this case.

The result is x = 0.630 eV and φ = 0.790 eV, or 0.0290 hartree. The charges, in cm⁻², are

N_m = 2.2105×10¹³ × (1.2200 − 0.6305) = +1.303×10¹³,
N_ss = −1.334×10¹³,
N_sc = +0.031×10¹³.

They add to zero. The negative charge in the states is balanced mainly by the metal; the depleted donors supply about 2% of the positive charge.

The space charge can be checked by hand. In depletion R ≈ N_D(v_s − 1), so N_sc ≈ √[2aN_D(φ − ζ − kT)]. From c one obtains a = cδε_s/ε_i = 7.13×10⁶ eV⁻¹ cm⁻¹. With φ − ζ − kT = 0.666 eV the result is 3.08×10¹¹ cm⁻², as computed.

An independent test solved Poisson's equation on a grid through the semiconductor, with Gauss's law at the interface and an explicit sum over discrete levels. It treated this contact and two contacts without states, with Φ_m = 4.1 eV (accumulation) and 5.45 eV (inversion). The barriers agreed with the neutrality roots to 5×10⁻⁷ eV or better. That measures numerical agreement within the model, not the accuracy of the model. In the accumulation case the surface is close to degeneracy, and Fermi–Dirac statistics would move that barrier by about 0.6 meV.

A linear estimate and why it works here

Set T = 0, replace D by D0 and omit the space charge. Neutrality becomes c(x_m − x) − D0(x − E0) = 0. Solving for x and using φ = E_g − x,

φ_lin = S₀(Φ_m − χ) + (1 − S₀)(E_g − E0), S₀ = c/(c + D0).

Here S₀ = 2.21/12.21 = 0.181 and φ_lin = 0.181×0.20 + 0.819×0.92 = 0.790 eV, the full result to three digits. This closeness is partly a cancellation, which the low-temperature form of the state charge reveals.

For x > E0 and s = x − E0, the zero-temperature charge is

−∫_{E0}^{x} D dE = −D0 w_c (√π/2) erfi(s/w_c),

by the substitution E = E0 + w_c t and the definition erfi(y) = (2/√π)∫₀^y exp(t²) dt. For the thermal correction, put E = x + kT u and expand D about x. The difference between f and the zero-temperature step is odd in u, so the first surviving term is

−(kT)² D′(x) × 2∫₀^∞ u/(e^u + 1) du = −(π²/6)(kT)² D′(x),

because the integral equals π²/12. At x = 0.75 eV direct quadrature gives −2.6710×10¹³ cm⁻². The zero-temperature form differs from it by 0.7%, the corrected form by 0.01%.

At the solution s = 0.1305 eV, and a constant density would give 1.305×10¹³ electrons per cm². The curvature of the U adds D0 s³/(3w_c²) ≈ 2.1×10¹¹, and the thermal term adds about 0.8×10¹¹. These 2.9×10¹¹ additional negative charges nearly cancel the omitted 3.1×10¹¹ positive space charges. The cancellation belongs to these parameters.

From free to pinned contacts

With all other parameters fixed and Φ_m = 4.3 eV, the barrier depends on D0 as follows:

D0 = 10¹² eV⁻¹ cm⁻²: φ = 0.245 eV
D0 = 10¹³: φ = 0.454 eV
D0 = 10¹⁴: φ = 0.790 eV
D0 = 10¹⁵: φ = 0.904 eV

For D0 → 0, neutrality reads φ = Φ_m − χ − N_sc/c, slightly below 0.20 eV. For D0 → ∞, a finite metal charge can be balanced only if x approaches x_N, so φ → 0.920 eV. The second entry also lies near a change in the naive scheme, on the convergent side. There s = 0.466 eV and D ≈ 1.8×10¹³ eV⁻¹ cm⁻²; including the small space-charge and thermal terms, K is about 0.85. Direct iteration would converge locally, though slowly. At 10¹⁴ it diverges.

Changing the metal instead, with D0 = 10¹⁴ eV⁻¹ cm⁻² and the rest fixed, gives barriers of 0.7895, 0.8599, 0.9314 and 1.0015 eV for Φ_m = 4.3, 4.7, 5.1 and 5.5 eV. The local slopes S are 0.1728, 0.1782, 0.1785 and 0.1700. Of these four, S is largest at 5.1 eV, where x = 0.489 eV lies near the minimum of the U. It is smallest at 5.5 eV, where x lies below E0 on the steeper branch.

When uniqueness fails

The proof assumes that D(E) does not change with x. As a mathematical counterexample, suppose instead that the number of states grows with the Fermi level, so that the state charge is g(x)N_ss(x) with

g(x) = 1/[1 + exp(−(x − 0.36 eV)/(0.01 eV))].

The derivative of the total charge is then

dG/dx = −c − c_sc − g c_ss + g′N_ss.

Below x_N the states carry positive charge, so the last term is positive. If g changes rapidly enough, G rises. For Φ_m = 5.3 eV and the other parameters unchanged, there are three roots: x = 0.238, 0.341 and 0.453 eV. A sign-changing bracket still contains a root, but not necessarily a single one, and |G|/c no longer bounds the distance to a chosen root. Neutrality alone does not select among them. An equilibrium free energy cannot do so either, because the assumed law is not an equilibrium one: below x_N the states are positive, and in equilibrium a rising Fermi level makes positive states rarer. A choice would require a model of how the states form and the history of the interface. Under bias a further assumption can fail, because the states need not share a single Fermi level with both sides.

Comparison with real GaAs contacts

The example uses rough values for n-type GaAs with a low-work-function metal. Measured barriers on n-type GaAs are roughly 0.8 eV and depend weakly on the metal, so the result is in the right range; as D0 and E0 are inputs, this is no prediction. The density 10¹⁴ eV⁻¹ cm⁻² represents a strongly disordered surface and is far above that of a well-passivated one. The layer field, 0.59 V across 1 nm or 5.9 MV/cm, is high even for a good oxide.

The largest correction among those sized is operation at 400 K: the barrier falls by 37 meV if the gap narrows by a rough 0.45 meV/K while χ and E0 stay fixed. The linear estimate explains most of this, since (1 − S₀) × 45 meV = 37 meV. If E0 followed the conduction band instead, that estimate would give no shift. Image-force lowering would be 22 meV if the metal touched the semiconductor directly; the layer, with its lower permittivity, weakens the image attraction and, in the classical picture, turns it into repulsion close to the layer, so this value does not apply to the contact with the layer. Placing the state charge 0.5 nm deep raises the barrier at that plane, which then carries the barrier top, by 14 meV (the band edge at the surface itself lies about 80 meV below its value at the plane), and a metal screening length of 0.05 nm raises it by 18 meV; both act by reducing c. Degeneracy moves the bulk Fermi level by 0.2 meV, and the tunnelling energy E00 = (qħ/2)√(N_D/(m*ε_s)), with electron mass m*, is 2 meV against kT = 26 meV, so electrons cross the depletion region mainly at energies near or above the barrier top, not near the Fermi level. This comparison does not make tunnelling just below the top negligible. Real interfaces also break the assumption of a known, uniform E0. By the linear estimate, a 0.1 eV change in E0 moves the barrier by 0.08 eV, more than any correction listed here. The numerical output below gives the remaining digits.

Computed results

```
work function 4.3 eV, affinity 4.1 eV, gap 1.42 eV
donors 1.0e+16 cm^-3, T 300 K, kT 0.02585 eV
relative permittivity: semiconductor 12.9, layer 4.0
layer thickness 1.0 nm; masses 0.067, 0.5 m_e
D0 1.0e+14 /(eV cm^2), E0 0.5 eV above E_V
U widths: below E0 0.35 eV, above E0 0.6 eV
conduction-band density N_C 4.352e+17 cm^-3, bulk E_C-E_F 0.0975 eV
layer stiffness c 2.2105e+13 /(eV cm^2)
zero levels x: metal 1.2200, flat band 1.3225, states 0.5002 eV
starting bracket 0.5000 to 1.3225 eV
evaluation 1: x 0.9112274900 eV, G -4.193e+13 cm^-2, bound 1.9e+00 eV
evaluation 2: x 0.6837254787 eV, G -6.938e+12 cm^-2, bound 3.1e-01 eV
evaluation 3: x 0.6315540815 eV, G -1.389e+11 cm^-2, bound 6.3e-03 eV
evaluation 4: x 0.6304691246 eV, G -4.586e+07 cm^-2, bound 2.1e-06 eV
evaluation 5: x 0.6304687660 eV, G -4.984e+00 cm^-2, bound 2.3e-13 eV
evaluations used 5; pure bisection to 1e-10 eV: 33 halvings
root x 0.63047 eV, barrier 0.78953 eV = 0.029015 hartree
charges (cm^-2): metal 1.3032e+13, states -1.3340e+13, space 3.0818e+11
stiffness (/(eV cm^2)): states 1.0556e+14, space 2.3132e+11
layer drop -0.5895 eV, layer field size 5.90 MV/cm
largest barrier difference from whole-stack grid 4.9e-07 eV
state charge at x=0.75 eV (cm^-2): quadrature -2.67096e+13, cold -2.65253e+13, corrected -2.67070e+13
work function 4.3 eV: barrier 0.7895 eV, slope S 0.1728
work function 4.7 eV: barrier 0.8599 eV, slope S 0.1782
work function 5.1 eV: barrier 0.9314 eV, slope S 0.1785
work function 5.5 eV: barrier 1.0015 eV, slope S 0.1700
mean slope over this range 0.1766
D0 1e+12 /(eV cm^2): barrier 0.2450 eV
D0 1e+13 /(eV cm^2): barrier 0.4544 eV
D0 1e+14 /(eV cm^2): barrier 0.7895 eV
D0 1e+15 /(eV cm^2): barrier 0.9041 eV
random contacts tested: 40, each with one root
switched density: work function 5.3 eV, switch 0.36 eV, width 0.01 eV
switched-density roots x (eV): 0.2376, 0.3412, 0.4531
rough inputs: state depth 0.5 nm, screening 0.05 nm, gap rate -0.45 meV/K
barrier change, image-force lowering: -21.967 meV
barrier change, state charge at finite depth: 14.061 meV
barrier change, metal screening length: 17.578 meV
barrier change, states 0.2 eV into both bands: -0.000 meV
barrier change, use at 400 K, narrower gap: -36.531 meV
largest of these: use at 400 K, narrower gap
semiconductor surface field 0.0432 MV/cm
degeneracy shift of bulk Fermi level 0.210 meV
tunnelling energy E00 1.997 meV against kT 25.85 meV
```
